# Tunnelling at the Band Edge Through a Grain-Boundary Double Barrier, part 2

Negative charge trapped at the boundary $x=0$ between two n-type grains raises a barrier for electrons. Both grains have donor density $N$ (all ionised), permittivity $\varepsilon$ and effective mass $m$; $q>0$ is the elementary charge. In the depletion approximation there are no free electrons for $|x|<w$, and the band edge is

$$U(x)=E_b\left(1-\frac{|x|}{w}\right)^2,\qquad w=\sqrt{\frac{2\varepsilon E_b}{q^2N}},$$

with $U=0$ outside. The energy $E$ of motion normal to the boundary and the Fermi level $\mu$ are measured from the grain band edge. A metal contact has the flank $x>0$ alone, with the same band bending $E_b$ and no image potential. Formulas are in SI units; energies are quoted in eV. Write $a=E/E_b$, $u=1-|x|/w$ and

$$\kappa_0=\frac{\sqrt{2mE_b}}{\hbar},\qquad \Lambda=\kappa_0w=\frac{E_b}{E_{00}},\qquad E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N}{m\varepsilon}} .$$

**Earlier results.** The WKB factor is $e^{-S}$, with $S=2\int\kappa\,dx$ over the region $U>E$ and $\kappa=\sqrt{2m(U-E)}/\hbar$.

- Part (b): at $E=0$, $S_1=\Lambda$ for the metal contact and $S_2=2\Lambda$ for the grain boundary. WKB fails in the foot, $u\lesssim\Lambda^{-1/2}$.
- Part (c): for $0<E<E_b$, with $j=1$ for the metal contact and $j=2$ for the boundary,

$$S_j(E)=\frac{jE_b}{E_{00}}\,g(a),\qquad g(a)=\sqrt{1-a}-a\operatorname{arccosh}\frac1{\sqrt a}.$$

- Part (d): for transmission $T(E)$, temperature $\mathcal T$ and small voltage $V$, the current density $J$ obeys

$$\frac JV=\frac{q^2m}{2\pi^2\hbar^3}\int_0^\infty T(E)f(E)\,dE ,$$

where $f(E)=1/(1+e^{(E-\mu)/k_B\mathcal T})$. In the example at 300 K, the WKB current through the boundary is greatest at $E=0.186$ eV.

**Example.** An In$_2$O$_3$ film has $m=0.2$ electron masses, $\varepsilon=9\varepsilon_0$, $N=10^{18}\ \mathrm{cm^{-3}}$, $E_b=0.2$ eV and 60 nm grains. Then $w=14.1$ nm, $E_{00}=0.01384$ eV, $2\Lambda=28.9$ and $e^{-2\Lambda}\approx3\times10^{-13}$.

Part (e) asks for the transmission of the symmetric barrier through its even and odd solutions, without the WKB approximation.

**Solution.** Put $s=x/w$. The Schrödinger equation gives $d^2\psi/ds^2=(2mw^2/\hbar^2)(U-E)\psi$. Since $2mE_bw^2/\hbar^2=\Lambda^2$,

$$\psi''=\Lambda^2\left[(1-|s|)^2-a\right]\psi,\qquad |s|<1 .$$

Outside the barrier the dimensionless wave number is $k=\Lambda\sqrt a$. Let $p(s)$ be the even solution with $p(0)=1$, $p'(0)=0$, and $r(s)$ the odd one with $r(0)=0$, $r'(0)=1$. Their Wronskian $pr'-p'r$ is constant, because the equation has no first-derivative term, and equals 1.

Send equal waves inward from both sides. For $s>1$ an even or odd state has the form $e^{-iks}+\sigma e^{iks}$. If $L$ is its logarithmic derivative at $s=1$,

$$L\left(\sigma e^{ik}+e^{-ik}\right)=ik\left(\sigma e^{ik}-e^{-ik}\right),\qquad \sigma=e^{-2ik}\,\frac{ik+L}{ik-L}.$$

Half the even state minus half the odd state has an incoming wave on the left alone. Its outgoing amplitude on the right is $t=(\sigma_p-\sigma_r)/2$. Over the common denominator the numerator is

$$(ik+L_p)(ik-L_r)-(ik+L_r)(ik-L_p)=2ik(L_p-L_r).$$

With real $L_p$ and $L_r$,

$$T=|t|^2=\frac{k^2(L_p-L_r)^2}{(k^2+L_p^2)(k^2+L_r^2)} .$$

The Wronskian gives $L_p-L_r=(p'r-pr')/(pr)=-1/(pr)$. Therefore

$$T=\frac{k^2}{(k^2p^2+p'^2)(k^2r^2+r'^2)}\bigg|_{s=1}.$$

If the barrier is removed, $p=\cos ks$ and $r=\sin(ks)/k$. The first bracket is then $k^2$, the second is 1, and $T=1$.

### (f) The factor in front of the exponential

Find the leading transmission for $E\ll E_{00}$ and $\Lambda\gg1$. Is the factor of part (b) the whole transmission at the edge?

**Solution.** As $E\to0$, $k\to0$, while $p$, $r$ and their slopes approach finite values. Thus

$$T\to\frac{k^2}{p'(1)^2\,r'(1)^2},$$

with the slopes taken at $a=0$. The true transmission vanishes at the band edge. The WKB factor does not.

To find the slopes, let $u=1-s$ on the right flank. At $a=0$ the equation is $d^2\psi/du^2=\Lambda^2u^2\psi$. Try $\psi=\sqrt u\,B(z)$ with $z=\Lambda u^2/2$, so that $dz/du=\Lambda u$. Two differentiations give

$$\frac{d^2\psi}{du^2}=-\frac14u^{-3/2}B+2\Lambda u^{1/2}B'+\Lambda^2u^{5/2}B'' .$$

Set this equal to $\Lambda^2u^{5/2}B$ and multiply by $u^{3/2}/4$:

$$z^2B''+zB'-\left(z^2+\frac1{16}\right)B=0 .$$

This is the modified Bessel equation of order $1/4$. The solution $D(u)=\sqrt u\,K_{1/4}(\Lambda u^2/2)$ grows from the top towards the foot, while the solution with $I_{1/4}$ decays in that direction.

At the top $z=\Lambda/2$ is large. From $K_\nu(z)\simeq\sqrt{\pi/2z}\,e^{-z}$,

$$D(1)\simeq\sqrt{\frac\pi\Lambda}\,e^{-\Lambda/2}.$$

To leading order the growing and decaying parts have logarithmic derivatives $+\Lambda$ and $-\Lambda$ in $s$. For $p$ the parts add to 1 and their slopes to 0, so the growing part starts at $1/2$. For $r$ they add to 0 and their slopes to 1, so it starts at $1/(2\Lambda)$. The coefficients of $D$ are therefore

$$c_p=\frac12\sqrt{\frac\Lambda\pi}\,e^{\Lambda/2},\qquad c_r=\frac{c_p}\Lambda .$$

At the foot the decaying part is smaller by a factor of order $e^{-\Lambda}$ and is dropped.

For small $z$ and $0<\nu<1$, $K_\nu\simeq\frac12[\Gamma(\nu)(z/2)^{-\nu}+\Gamma(-\nu)(z/2)^\nu]$. Since $(z/2)^{1/4}=(\Lambda/4)^{1/4}\sqrt u$,

$$D(u)\simeq\frac12\left[\Gamma(\tfrac14)\left(\frac4\Lambda\right)^{1/4}+\Gamma(-\tfrac14)\left(\frac\Lambda4\right)^{1/4}u\right].$$

The slope at the foot is $D'(0)=\frac12\Gamma(-\frac14)(\Lambda/4)^{1/4}$. Its sign, and the sign from $ds=-du$, disappear on squaring. Hence

$$p'^2r'^2=\frac{c_p^4D'(0)^4}{\Lambda^2}=\frac1{\Lambda^2}\cdot\frac{\Lambda^2e^{2\Lambda}}{16\pi^2}\cdot\frac{\Gamma(-\frac14)^4\Lambda}{64}=\frac{\Gamma(-\frac14)^4\,\Lambda\,e^{2\Lambda}}{1024\pi^2}.$$

Divide this into $k^2=\Lambda^2a$ and use $\Lambda a=E/E_{00}$:

$$T\simeq C\,\frac E{E_{00}}\,e^{-2E_b/E_{00}},\qquad C=\frac{1024\pi^2}{\Gamma(-\frac14)^4}=17.5 .$$

The WKB exponent survives, and the factor in front is linear in energy. The law needs $E\ll E_{00}$: the foot in which WKB fails has $u\sim\Lambda^{-1/2}$, and there the energy term $a$ is small beside $u^2$ if $a\Lambda\ll1$. Above the foot the energy lowers $\kappa$ by about $\kappa_0a/(2u)$. Over two flanks this reduces the exponent by about

$$4\Lambda\int_{\Lambda^{-1/2}}^1\frac a{2u}\,du=\frac E{E_{00}}\ln\Lambda ,$$

which must be small as well.

At $E=1$ meV the law gives $17.5(0.001/0.01384)(2.80\times10^{-13})=3.5\times10^{-13}$. Numerical integration of the wave equation, inserted in the formula of part (e), gives $4.3\times10^{-13}$. The law is 18% below that value. Most of the difference comes from the energy term $(E/E_{00})\ln\Lambda=0.19$; smaller corrections of order $1/\Lambda$ are also omitted from the law.

### (g) The metal contact treated in the same way

Let the metal have a flat band with dimensionless wave number $k_m=\beta\Lambda$ and the same mass. Find its transmission near the band edge. Does the ratio of the exponents survive?

**Solution.** An electron comes from the right and leaves in the metal as $e^{-ik_ms}$. At $s=0$ this wave has value 1 and slope $-ik_m$, so in the flank $\psi=p-ik_mr$. For $s>1$ the incoming amplitude has magnitude $|\psi+i\psi'/k|/2$ at $s=1$; the combination removes the reflected wave. The transmission is the ratio of the fluxes:

$$T_1=\frac{k_m}{k}\,\frac4{|\psi+i\psi'/k|^2}\ \longrightarrow\ \frac{4k_mk}{p'^2+k_m^2r'^2}\qquad(k\to0).$$

Part (f) gives $r'=p'/\Lambda$ to leading order, so the denominator is $p'^2(1+\beta^2)$. It also gives

$$p'^2=c_p^2D'(0)^2=\frac{\Lambda e^\Lambda}{4\pi}\cdot\frac{\Gamma(-\frac14)^2}4\cdot\frac{\Lambda^{1/2}}2=\frac{\Lambda^{3/2}e^\Lambda}{\sqrt C},$$

because $\sqrt C=32\pi/\Gamma(-\frac14)^2$. With $k_mk=\beta\Lambda^2\sqrt a$,

$$T_1\simeq\frac{4\beta}{1+\beta^2}\sqrt{\frac{CE}{E_{00}}}\;e^{-E_b/E_{00}} .$$

The exponents keep their ratio of two. The prefactors differ: one flat-band side near zero wave number gives $\sqrt E$, and two give $E$.

The exponents can be read from the waves themselves. The wave equation was integrated numerically at $\Lambda=30$ and $\Lambda=60$, with $E/E_{00}=10^{-4}$ and $\beta=1.5$ held fixed. The fall of $\ln T$ per unit of $\Lambda$ was 1.0000 for the metal contact and 2.0001 for the grain boundary.

### (h) Electrons in the depletion layer

The depletion approximation removes all electrons from the foot of the barrier. Restore them at fixed $E_b$ and find the WKB exponent. How large is the change at the band edge?

**Solution.** Let $n(U)$ be the equilibrium electron density where the band edge is raised by $U$, with $n(0)=N$. Poisson's equation becomes $U''=(q^2/\varepsilon)[N-n(U)]$. Multiply by $U'$ and integrate from the deep grain, where $U=U'=0$:

$$\frac12U'^2=\frac{q^2}\varepsilon Q(U),\qquad Q(U)=\int_0^U[N-n(V)]\,dV .$$

Change the variable in the action from $x$ to $U$, with $dx=dU/|U'|$ and two flanks:

$$S=4\int_E^{E_b}\frac{\sqrt{2m(U-E)}}\hbar\,\frac{dU}{q\sqrt{2Q/\varepsilon}}=\frac2{E_{00}}\int_E^{E_b}\sqrt{\frac{N(U-E)}{Q(U)}}\,dU .$$

The last step uses $4\sqrt{m\varepsilon}/(\hbar q)=2\sqrt N/E_{00}$. Full depletion means $Q=NU$, and at $E=0$ this gives back $2E_b/E_{00}$. Electrons make $Q$ smaller than $NU$, so at fixed $E_b$ they lengthen the barrier and raise the exponent.

The nondegenerate limit shows how the change scales. There $n=Ne^{-U/k_B\mathcal T}$ and

$$Q=N\left[U-k_B\mathcal T\left(1-e^{-U/k_B\mathcal T}\right)\right].$$

For small $U$, $Q\simeq NU^2/(2k_B\mathcal T)$, and at $E=0$ the integrand is $\sqrt{2k_B\mathcal T/U}$. It exceeds the depletion value 1 by a large amount, yet its integral is finite. For $U\gg k_B\mathcal T$ the excess over 1 is $k_B\mathcal T/2U$. Adding both ranges, the exponent rises by

$$\Delta S\simeq\frac{2k_B\mathcal T}{E_{00}}\left[\text{constant}+\frac12\ln\frac{E_b}{k_B\mathcal T}\right].$$

The relative change is small if $E_b\gg k_B\mathcal T$ by a wide enough margin. For the depletion value of the WKB factor $e^{-S}$ to be close to the value with electrons, the stronger condition $\Delta S\ll1$ is needed.

At 300 K the Fermi level of the example is 0.017 eV below the band edge, less than $k_B\mathcal T$, so $n(U)$ was taken from the Fermi–Dirac integral for a parabolic band and the action from numerical quadrature. The band-edge exponent is 42.3 instead of 28.9. This value treats $n$ as a local function of $U$. The thermal wavelength of the electrons, about 10 nm, exceeds the screening length of about 4 nm over which the foot decays, so the number is only a rough one. The WKB factor falls from $3\times10^{-13}$ to $4\times10^{-19}$. The factor in front, found in part (f) for a parabolic foot, changes too, so the ratio of these two numbers must not be read as the ratio of the true transmissions; the two ratios can differ by a factor of ten or more. For this film at room temperature the depletion formula therefore fails as a number at the band edge. At $E=0.186$ eV, where the current has its maximum in part (d), the exponent changes only from 0.35 to 0.38, because electrons of that energy do not tunnel through the foot.

### (i) What the result says about a real film

Estimate the share of tunnelling at 300 K, the exponent that matters at low temperature, and the other large effects omitted from the model.

**Solution.** For the share, take $T=e^{-S_2}$ below the top and $T=1$ above it. The part above the top is

$$\int_{E_b}^\infty f\,dE=k_B\mathcal T\ln\left(1+e^{(\mu-E_b)/k_B\mathcal T}\right),$$

and the part below follows by quadrature. Tunnelling supplies about 70% of the conductance, and the total is about 3.3 times the part above the top. These are estimates: at the maximum $S_2=0.35$, which is too small for the WKB factor to be accurate, and reflection above the top is omitted.

At low temperature the electrons become degenerate, if the donors stay ionised as assumed. The conductance formula then selects energies near the Fermi level. At 10 K that level is 0.018 eV above the band edge. Part (c) gives an exponent of 22.6 there, and the action with electrons in the foot gives 23.7. The depletion value at the Fermi level lies 6.3 below the band-edge value, which makes the WKB factor about 500 times larger. The true transmission has no such ratio, because it vanishes at the edge. Under full ionisation, cooling thus does not bring the current to the band edge. That assumption is marginal here. A hydrogenic donor with these parameters has a radius $a_B=2.4$ nm and a binding energy of 34 meV, so $N^{1/3}a_B=0.24$, just below the Mott value of about 0.26. Isolated donors of this kind would be less than half ionised in the neutral grain at 300 K and almost all neutral below 80 K, and the grain would not be degenerate. The Fermi levels quoted for 300 K and 10 K belong to the fully ionised model. The value 23.7 also rests on a local density, although the Fermi wavelength of 20 nm exceeds the width $w$.

The band is not parabolic deep in the gap. A two-band estimate replaces $\kappa^2\propto U$ by $\kappa^2\propto U(1-U/E_g)$ at $E=0$, with a rough gap $E_g=2.8$ eV. With $y=1-|x|/w$ the exponent becomes

$$2\Lambda\int_0^1 2y\sqrt{1-\frac{E_b}{E_g}y^2}\,dy=28.4 ,$$

a decrease of 0.5.

Donors are discrete. Their mean spacing $N^{-1/3}$ is 10 nm, comparable with $w$. A cube of side $2w$ holds 22 donors on average, and independent random positions give a relative spread of $1/\sqrt{22.4}=0.21$. At fixed $E_b$ the exponent varies as $N^{-1/2}$, so its spread is about $\frac12(28.9)(0.21)=3$. That is a factor of about 20 up or down in the local transmission. The choice of the cube is a crude one, and the positions of the donors inside it are ignored. The estimate therefore gives only the rough size of the spread, not a distribution. It also holds $E_b$ fixed; random donors change the local height of the barrier too, which widens the spread.

The grains of 60 nm are wider than the 28 nm taken by two depletion layers, so a neutral core remains in this model. If the depletion layers of a grain met, the neutral band edge used as the zero of energy would no longer exist. The band bending of 0.2 eV is far below the gap, so at zero voltage no valence state lies level with a conduction state and interband tunnelling is absent.

The parameters suit a lightly doped In$_2$O$_3$ film with electron-trapping boundaries. They are far from those of a transparent electrode, whose electron density is roughly $10^{20}$ to $10^{21}\ \mathrm{cm^{-3}}$; such a film is strongly degenerate, and the band edge is then not the energy of transport. The band bending depends on preparation and on adsorbed oxygen, so 0.2 eV is a rough value. The conduction band of cubic In$_2$O$_3$ has a single minimum at the zone centre, where cubic symmetry makes the mass a scalar; cubic symmetry alone would not do so for a minimum elsewhere. Real boundaries break the assumption of a uniform, fully depleted barrier. By the estimates above, free electrons raise the band-edge WKB exponent by 13 at 300 K, and donor disorder spreads it by several units. The conductance formula also assumes that electrons cross both depletion layers without scattering. Scattering there and in the boundary core, and tunnelling through defect states, are left out, and their size is not estimated here.

Numerical values quoted here were computed with a short program.
